# Small-angle scattering: scales, limits and crossovers

**Conventions.** Two particles of reduced mass $\mu$ approach with relative speed $g$, impact parameter $b$ and energy $E=\mu g^2/2$ in the centre-of-mass frame. They interact through a central potential $V(r)$ that vanishes at infinity. The deflection $\chi$, in radians in that frame, is positive for repulsion. The motion is classical and elastic.

## 1. Count the parameters

Take $V=C/r^n$ with $n>0$.

**Predict:** how many dimensionless groups can $\chi$ depend on, besides $n$?

A product $\mu^\alpha g^\beta C^\gamma b^\delta$ is dimensionless if $\alpha=-\gamma$, $\beta=-2\gamma$ and $\delta=-n\gamma$. One group remains:

$$\varepsilon=\frac{C}{E\,b^n},\qquad \chi=f_n(\varepsilon).$$

Doubling $E$ therefore has the same effect on $\chi$ as halving $C$.

## 2. Weak deflection: the impulse

For $|V|\ll E$ along the path, evaluate the force on the straight line $r^2=b^2+g^2t^2$. Its transverse component is $-V'(r)\,b/r$, and $dt=r\,dr/(g\sqrt{r^2-b^2})$ on the outgoing half. Both halves together, divided by the momentum $\mu g$, give

$$\chi\simeq-\frac{b}{E}\int_b^\infty\frac{V'(r)\,dr}{\sqrt{r^2-b^2}}.$$

For the power law, put $r=b/\cos\varphi$:

$$\chi\simeq a_n\varepsilon,\qquad a_n=n\int_0^{\pi/2}\cos^n\varphi\,d\varphi=\frac{\sqrt\pi\,\Gamma(\frac{n+1}{2})}{\Gamma(\frac n2)}.$$

**Predict:** how does $a_n$ behave for very soft and very steep potentials?

Expanding the gamma functions gives

$$a_n\simeq\frac{\pi n}{2}(1-n\ln2)\quad(n\to0),\qquad a_n\simeq\sqrt{\frac{\pi n}{2}}\left(1-\frac1{4n}\right)\quad(n\to\infty).$$

The two leading forms cross at $n=2/\pi$.

## 3. The next order

The full deflection, with turning point $r_0$, is

$$\chi=\pi-2b\int_{r_0}^\infty\frac{dr}{r^2\sqrt{1-V/E-b^2/r^2}}.$$

Use $\rho=r\sqrt{1-V(r)/E}$ as the variable, provided that it increases with $r$ along the path. Then $\ln r=\ln\rho+T$ with $T=-\frac12\ln(1-V/E)$. The $\ln\rho$ part cancels $\pi$, leaving

$$\chi=-2b\int_b^\infty\frac{dT}{d\rho}\frac{d\rho}{\sqrt{\rho^2-b^2}}.$$

With $w=C/(E\rho^n)$, inversion gives $V/E=w-\frac n2w^2+\dots$, so $T=\frac12w-\frac{n-1}{4}w^2+\dots$. Each power integrates as in Section 2:

$$\chi=a_n\varepsilon-\frac{n-1}{2}a_{2n}\varepsilon^2+O(\varepsilon^3).$$

**Predict:** does attraction deflect more or less strongly than the impulse formula says when $n=6$?

For $V=-C_6/r^6$, set $s=C_6/(Eb^6)=-\varepsilon$. Both terms then have the same sign:

$$|\chi|=a_6s\,(1+\beta s+\dots),\qquad a_6=\frac{15\pi}{16},\quad \beta=\frac{5a_{12}}{2a_6}=\frac{231}{64}.$$

To this order, attraction deflects more strongly.

## 4. Strong deflection: the edge of capture

Keep the pure attraction at all $r$. Write $b/r=\sin\theta/\sqrt{1-\kappa}$ and $s=\kappa(1-\kappa)^2$, with $0<\kappa<1/3$. The full deflection becomes

$$|\chi|=2\int_0^{\pi/2}\frac{d\theta}{\sqrt{1-\kappa(1+\sin^2\theta+\sin^4\theta)}}-\pi.$$

**Predict:** what happens at $\kappa=1/3$?

The root vanishes at $\theta=\pi/2$, and the integral diverges. There $s$ reaches its maximum $s_c=4/27$. With $R=(C_6/E)^{1/6}$, the critical impact parameter is

$$b_c=R\,(27/4)^{1/6}.$$

For $b<b_c$ there is no turning point, and the particle falls to the centre of this model potential. The capture cross section $\pi b_c^2$ scales as $(C_6/E)^{1/3}$.

To find the divergence, set $\kappa=1/3-\eta$ and $\varphi=\pi/2-\theta$, and split the integral at $\varphi_m$ with $\sqrt\eta\ll\varphi_m\ll1$.

- Inner part: $2\int_0^{\varphi_m}d\varphi/\sqrt{\varphi^2+3\eta}\simeq\ln[4\varphi_m^2/(3\eta)]$.
- Outer part, at $\eta=0$: $2\int_{\varphi_m}^{\pi/2}d\varphi/(\sin\varphi\sqrt{1-\frac13\sin^2\varphi})\simeq\ln(6/\varphi_m^2)$.

The splitting point cancels. Since $s_c-s=\eta^2+\eta^3$,

$$|\chi|\simeq\ln\frac{8}{\sqrt{s_c-s}}-\pi\qquad(s\to s_c^-).$$

## 5. From deflection to cross section

On the branch of small deflections, $d\sigma/d\Omega=(b/\sin|\chi|)\,|db/d\chi|$. The impulse law gives $b\propto|\chi|^{-1/n}$, hence

$$\frac{d\sigma}{d\Omega}\simeq\frac1n\left(\frac{a_n|C|}{E}\right)^{2/n}|\chi|^{-2-2/n}.$$

**Predict:** what are the angular and energy exponents for $n=6$?

They are $-7/3$ at fixed energy and $-1/3$ at fixed angle. Inverting the two-term deflection of Section 3 adds the leading correction for attraction:

$$\frac{d\sigma}{d\Omega}\simeq\frac16\left(\frac{a_6C_6}{E}\right)^{1/3}|\chi|^{-7/3}\left(1-\frac{2\beta}{3a_6}|\chi|\right).$$

The correction lowers the cross section, although it raises the deflection at given $b$.

## 6. The far edge: quantum spread

Let a wave packet have a transverse position spread of at most $b$. Heisenberg's relation gives it a transverse momentum spread of at least $\hbar/(2b)$. The impulse $\mu g|\chi|=2a_6C_6/(gb^6)$ equals this bound at

$$b_q=\left(\frac{4a_6C_6}{\hbar g}\right)^{1/5}.$$

Beyond $b_q$ the impulse is smaller than the spread.

**Predict:** at fixed $b$, does a faster beam make the deflection easier to resolve?

No. The impulse falls as $1/g$ while the bound stays fixed, so the crossover speed is $g_q=4a_6C_6/(\hbar b^5)$.

## 7. Numbers: a thermal copper beam in nitrogen

The model treats N$_2$ as a spherical centre at rest. Copper atoms of mass $m_1=$ 63.55 amu meet molecules of mass $m_2=$ 28.01 amu. The beam speed is $g=\sqrt{2k_BT/m_1}$ with an assumed source temperature of 1500 K, and the assumed attraction is $C_6=$ 80 eV Å$^6$. These give $g=$ 626 m/s, $E=$ 39.5 meV and $R=$ 3.56 Å.

Define the impulse crossover $b_t$ by $\beta s=1/10$, so that $b_t=R(10\beta)^{1/6}$.

| Boundary | $b$ (Å) | Meaning |
|---|---:|---|
| $b_c$ | 4.89 | capture begins below |
| $b_t$ | 6.47 | second term is a tenth of the first |
| $b_q$ | 11.8 | impulse equals the quantum bound |

Between $b_t$ and $b_q$, the second term is below a tenth of the first and the impulse exceeds the bound. The corresponding leading-order angles are 0.0816 and 0.00221 rad.

**Predict:** in which row below does the impulse formula fail badly?

| $b$ (Å) | $s$ | $a_6s$ (rad) | two terms (rad) | full integral (rad) |
|---:|---:|---:|---:|---:|
| 5 | 0.129 | 0.381 | 0.560 | 0.956 |
| 7 | 0.0172 | 0.0506 | 0.0538 | 0.0541 |
| 10 | 0.00202 | 0.00596 | 0.00600 | 0.00600 |

In the first row, close to capture, the impulse formula gives less than half of the full deflection. The logarithmic law gives 0.928 rad there.

Now hold $b$ at 7 Å and vary the energy. Capture sets in below $E=27C_6/(4b^6)=$ 4.59 meV, and the quantum crossover lies at $g_q=$ 8520 m/s.

At $|\chi|=$ 0.03 rad, the corrected small-deflection branch contributes $d\sigma/d\Omega=$ 1.05 × 10⁴ Å$^2$ sr$^{-1}$, with a correction factor of 0.975.

**Predict:** does the small laboratory deflection of the copper atom depend on the target mass?

The transverse impulse $\mu g|\chi|$ acts on a beam momentum $m_1g$, so the laboratory angle is $\vartheta\simeq\mu|\chi|/m_1$. Inserting the impulse law gives

$$\vartheta\simeq\frac{a_6C_6}{\frac12m_1g^2\,b^6}=\frac{a_6C_6}{k_BT\,b^6}.$$

At fixed $C_6$, $b$ and beam speed, the target mass cancels. For $b=$ 7 Å the result is $\vartheta=$ 0.0155 rad.